# Split-Operator Photodissociation Spectra and the Error from Absorbing Boundaries: a numerical check

```python
"""Photodissociation of one bond: split-operator spectrum and absorber echoes.

Result under test: S(E) = <phi|delta(E-H)|phi> is the half-line Fourier
transform of C(t) = <phi|exp(-iHt/hbar)|phi>; a remote absorber with round-trip
amplitude rho changes it by the factor Re[(1+rho)/(1-rho)].
H = p^2/(2m) + D + A exp(-x/b); phi is a harmonic ground state of quantum hw.
The absorber is -i W(x). Units inside: eV, nm, fs; SI for the cross section.
The bond parameters are rough values for Si-CH3 in a SiCOH low-k film.
"""
import math
import numpy as np
from scipy import constants as sc
from scipy.fft import fft, ifft
from scipy.interpolate import CubicSpline

hbar = sc.hbar / sc.e * 1e15
planck = 2 * np.pi * hbar
mass_u = 15.0 * 28.0 / 43.0
mass = mass_u * sc.atomic_mass * 1e12 / sc.e       # eV fs^2 / nm^2
D, A, b, hw = 4.0, 4.0, 0.06, 0.09
sigma_x = hbar / math.sqrt(2 * mass * hw)          # rms width of |phi|^2


def potential(x):
    return D + A * np.exp(-x / b)


def ground(x):
    return (2*np.pi*sigma_x**2)**-0.25 * np.exp(-x**2 / (4*sigma_x**2))


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# Propagation grid and absorbers
dx, n_grid, x_left, dt = 0.0005, 1536, -0.08, 0.04
x = x_left + dx * np.arange(n_grid)
x_edge = x_left + n_grid * dx
x_on = 0.40
length = x_edge - x_on
k_grid = 2 * np.pi * np.fft.fftfreq(n_grid, dx)
phi = ground(x).astype(complex)


def smooth_absorber(height):
    return height * (np.clip(x - x_on, 0, None) / length)**2


def propagate(absorber, correlation_time):
    """Return C at multiples of dt (overlap) and of 2 dt (square trick)."""
    steps = int(round(correlation_time / (2 * dt)))
    half = np.exp((-1j * potential(x) - absorber) * dt / (2 * hbar))
    kinetic = np.exp(-1j * hbar * k_grid**2 * dt / (2 * mass))
    psi = phi.copy()
    direct = np.empty(steps + 1, complex)
    squared = np.empty(steps + 1, complex)
    for n in range(steps + 1):
        direct[n] = np.dot(phi, psi) * dx
        squared[n] = np.dot(psi, psi) * dx
        psi = half * ifft(kinetic * fft(half * psi))
    return direct, squared


def spectrum(corr, step, energies):
    weighted = corr.copy()
    weighted[0] *= 0.5
    times = step * np.arange(len(corr))
    phases = np.exp(1j * np.outer(energies, times) / hbar)
    return step / (np.pi * hbar) * (phases @ weighted).real


def continuum_spectrum(energies):
    """|<psi_E|phi>|^2 with energy-normalised waves from Numerov steps."""
    h = 1e-4
    xs = np.arange(-0.07, 0.70, h)
    v, g = potential(xs), ground(xs)
    c = 2 * mass / hbar**2
    old = np.zeros_like(energies)
    now = np.full_like(energies, 1e-60)
    w_old = 1 + h*h*c*(energies - v[0]) / 12
    w_now = 1 + h*h*c*(energies - v[1]) / 12
    overlap = now * g[1]
    for j in range(2, len(xs)):
        w_new = 1 + h*h*c*(energies - v[j]) / 12
        new = ((12 - 10*w_now)*now - w_old*old) / w_new
        overlap += new * g[j]
        old, now, w_old, w_now = now, new, w_now, w_new
    k = np.sqrt(c * (energies - v[-1]))
    amp2 = old**2 + ((now - old*np.cos(k*h)) / np.sin(k*h))**2
    return (overlap*h)**2 * c / (np.pi * k * amp2)


energy = np.linspace(6.2, 10.6, 441)
window = np.linspace(7.97, 8.03, 121)
exact = continuum_spectrum(energy)
exact_window = continuum_spectrum(window)
dE = energy[1] - energy[0]

# Norm and mean of the line shape
mean_formula = D + A*math.exp(sigma_x**2/(2*b*b)) + hw/4
mean_energy = np.sum(energy * exact) * dE
assert abs(np.sum(exact)*dE - 1) < 1e-3
assert abs(mean_energy - mean_formula) < 5e-3

# Second-order accuracy of the splitting, against full diagonalization
xs = -0.08 + 0.001*np.arange(256)
ks = 2*np.pi*np.fft.fftfreq(256, 0.001)
ekin = hbar**2 * ks**2 / (2*mass)
t_matrix = np.fft.ifft(ekin[:, None]*np.fft.fft(np.eye(256), axis=0), axis=0)
h_matrix = t_matrix.real + np.diag(potential(xs))
levels, vectors = np.linalg.eigh((h_matrix + h_matrix.T) / 2)
start = ground(xs)
reference = vectors @ (np.exp(-6j*levels/hbar) * (vectors.T @ start))
split_errors = []
for step in (0.1, 0.05):
    psi = start.astype(complex)
    half = np.exp(-0.5j*potential(xs)*step/hbar)
    for _ in range(int(round(6/step))):
        psi = half*ifft(np.exp(-1j*ekin*step/hbar)*fft(half*psi))
    split_errors.append(np.linalg.norm(psi - reference)*math.sqrt(0.001))
split_ratio = split_errors[0] / split_errors[1]
assert abs(split_ratio - 4) < 0.1

# Strong smooth absorber: spectrum against stationary continuum waves
eta_strong, eta_weak, eta_step = 0.6, 0.04, 0.5
direct, squared = propagate(smooth_absorber(eta_strong), 600)
count = len(direct[::2])
trick_error = np.max(np.abs(direct[::2] - squared[:count]))
assert trick_error < 1e-9
calculated = spectrum(squared, 2*dt, energy)
strong_error = np.max(np.abs(calculated - exact)) / exact.max()
assert strong_error < 3e-4
decay_time = dt * np.argmax(np.abs(direct) < 0.01)

# Reflection principle
x_turn = -b*np.log((energy - D)/A)
reflected = ground(x_turn)**2 * b/(energy - D)
principle_error = np.max(np.abs(reflected - exact)) / exact.max()
assert principle_error < 0.08

# Weak smooth absorber: nonlinear ripple law and echo time
ek = 4.0
k0 = math.sqrt(2*mass*ek)/hbar
v0 = math.sqrt(2*ek/mass)
direct_w, squared_w = propagate(smooth_absorber(eta_weak), 1200)
ratio_w = spectrum(squared_w, 2*dt, window) / exact_window
rho_weak = math.exp(-2*eta_weak*length/(3*hbar*v0))
top, bottom = (1+rho_weak)/(1-rho_weak), (1-rho_weak)/(1+rho_weak)
assert abs(ratio_w.max()/top - 1) < 0.03
assert abs(ratio_w.min()/bottom - 1) < 0.03


def classical_time(distance):
    return 2*b/v0 * math.acosh(math.exp(distance/(2*b)))


times_w = 2*dt*np.arange(len(squared_w))
late = np.where(times_w > 80, np.abs(squared_w), 0)
echo_time = times_w[np.argmax(late)]
echo_classical = 2*classical_time(x_edge)
assert abs(echo_time/echo_classical - 1) < 0.04

# Cutting the time integral before the echo removes the need for an absorber
cut_time = 60.0
short = spectrum(direct_w[:int(cut_time/dt)+1], dt, energy)
cut_error = np.max(np.abs(short - exact)) / exact.max()
assert cut_error < 1e-3

# Abrupt absorber: reflection at a sampled step
_, squared_s = propagate(np.where(x >= x_on - dx/4, eta_step, 0.0), 600)
ratio_s = spectrum(squared_s, 2*dt, window) / exact_window
g = math.sqrt(ratio_s.max()/ratio_s.min())
rho_step_seen = (g - 1)/(g + 1)
rho_step_ideal = eta_step/(4*ek)
rho_step_grid = rho_step_ideal * k0*dx/math.sin(k0*dx)
assert abs(rho_step_seen/rho_step_grid - 1) < 0.04


def onset_formula(e_kin, height, power):
    k = math.sqrt(2*mass*e_kin)/hbar
    return height*math.factorial(power)/(4*e_kin*(2*k*length)**power)


def onset_numeric(e_kin, height, power):
    """Stationary reflection, integrated inward from the outer edge."""
    n, extra = 4000, 400
    h = length/n
    s = length - h*np.arange(n + extra + 1)
    w = height*(np.clip(s, 0, None)/length)**power
    q = 1 + h*h*(2*mass/hbar**2)*(e_kin + 1j*w)/12
    y = np.zeros(len(s), complex)
    y[1] = 1e-8
    for j in range(1, len(s)-1):
        y[j+1] = ((12-10*q[j])*y[j] - q[j-1]*y[j-1])/q[j+1]
    k = math.sqrt(2*mass*e_kin)/hbar
    pick = np.array([-1, -201])
    waves = np.array([np.exp(1j*k*s[pick]), np.exp(-1j*k*s[pick])]).T
    outgoing, returning = np.linalg.solve(waves, y[pick])
    return abs(returning/outgoing)


slow = 0.02
onset_seen = {p: onset_numeric(slow, 0.05, p) for p in (2, 3)}
for p in (2, 3):
    assert abs(onset_seen[p]/onset_formula(slow, 0.05, p) - 1) < 0.03

# Absolute cross section, checked by first-order finite-time excitation
dipole = 0.05                                      # e nm, full magnitude
mu2 = (dipole*1e-9*sc.e)**2
photon = energy - hw/2
omega = photon*sc.e/sc.hbar
cross = np.pi*omega/(sc.epsilon_0*sc.c)*mu2/3*exact/sc.e*1e4   # cm^2
fine = np.linspace(photon[0], photon[-1], 40001)
curve = CubicSpline(photon, cross)(fine)
peak_photon, peak_cross = fine[np.argmax(curve)], curve.max()
above = fine[curve >= peak_cross/2]
fwhm = above[-1] - above[0]
field, pulse = 1e5, 200e-15
detuning = (photon - peak_photon)*sc.e/sc.hbar
sinc2 = np.sinc(detuning*pulse/(2*np.pi))**2
probability = mu2/3*(field*pulse/(2*sc.hbar))**2*np.sum(exact*sinc2)*dE
intensity = 0.5*sc.epsilon_0*sc.c*field**2
cross_pulse = probability*peak_photon*sc.e/(intensity*pulse)*1e4
assert abs(cross_pulse/peak_cross - 1) < 0.03
wavelength = sc.h*sc.c/(peak_photon*sc.e)*1e9
density, fluence = 5e21, 1e16
depth = 1e7/(density*peak_cross)
broken = 1 - math.exp(-peak_cross*fluence)

# Sizes of neglected effects
temperature = 330.0
kT = sc.k*temperature/sc.e
n = np.arange(200)
weights = np.exp(-n*hw/kT)
thermal = math.sqrt(np.sum((2*n+1)*weights)/np.sum(weights))
disorder = 0.2
slope_width = A/b*sigma_x
disorder_factor = math.hypot(slope_width, disorder)/slope_width
rigid_factor = math.sqrt(mass_u/15.0)
prob = ground(x)**2
mean_v = np.sum(prob*potential(x))/np.sum(prob)
a_morse = math.sqrt(mass*(hw/hbar)**2/(2*D))
lam = 2*D/hw
log_wave = (lam-0.5)*(-a_morse*x) - lam*np.exp(-a_morse*x)
morse = np.exp(2*(log_wave - log_wave.max()))
morse_shift = np.sum(morse*potential(x))/np.sum(morse) - mean_v
dipole_slope = 10.0
varied = prob*(1 + dipole_slope*x)**2
dipole_shift = np.sum(varied*potential(x))/np.sum(varied) - mean_v
charge_field, dipole_change = 5.0, 0.05            # MV/cm, e nm
stark = charge_field*0.1*dipole_change
index = 1.4
local_field = ((index**2+2)/3)**2/index
cage = 0.3
cage_time = 2*classical_time(cage)
cage_wash = math.exp(-0.5*(disorder*cage_time/hbar)**2)
integrated = np.sum(cross)*1e-4*dE*sc.e/sc.h
lifetime = 1e9*(wavelength*1e-9)**2/(8*np.pi*integrated)

show("Reduced mass", mass_u, "u")
show("Asymptote D", D, "eV")
show("Repulsion A", A, "eV")
show("Decay length b", b, "nm")
show("Vibrational quantum", hw, "eV")
show("Rms bond spread", sigma_x, "nm", 4)
show("Grid spacing", dx, "nm")
show("Grid points", n_grid)
show("Time step", dt, "fs")
show("Absorber onset; outer edge at 0.4 nm + length", x_on, "nm")
show("Absorber length", length, "nm")
show("Mean energy from spectrum", mean_energy, "eV")
show("Mean energy from formula", mean_formula, "eV")
show("Splitting error ratio on halving step", split_ratio)
show("Largest square-trick discrepancy in C", trick_error, "", 2)
show("Time for |C| to fall below 0.01", decay_time, "fs", 3)
show("Reflection-principle error / peak", principle_error, "", 3)
show("Strong absorber height", eta_strong, "eV")
show("Strong-absorber spectrum error / peak", strong_error, "", 2)
show("Strong-absorber onset |r| at 4 eV", onset_formula(ek, eta_strong, 2), "", 3)
show("Speed at 4 eV kinetic energy", v0, "nm/fs", 4)
show("Weak absorber height", eta_weak, "eV")
show("Weak absorber |rho| predicted", rho_weak, "", 4)
show("Weak absorber |rho|^2", rho_weak**2, "", 3)
print(f"Weak ripple max, min seen: {ratio_w.max():.4f}, {ratio_w.min():.4f}")
print(f"Weak ripple max, min predicted: {top:.4f}, {bottom:.4f}")
print(f"Echo time seen, classical: {echo_time:.1f}, {echo_classical:.1f} fs")
show("Ripple period from classical echo", planck/echo_classical, "eV", 3)
print(f"Error / peak, integral cut at {cut_time:.0f} fs: {cut_error:.2g}")
show("Abrupt absorber height", eta_step, "eV")
print(f"Abrupt |rho| seen, grid formula, ideal step: {rho_step_seen:.4f}, "
      f"{rho_step_grid:.4f}, {rho_step_ideal:.4f}")
show("Abrupt |rho|^2 seen", rho_step_seen**2, "", 3)
print(f"Abrupt ripple max, min seen: {ratio_s.max():.4f}, {ratio_s.min():.4f}")
for p in (2, 3):
    print(f"Onset |r|, power {p}, 0.02 eV kinetic, 0.05 eV high: "
          f"{onset_seen[p]:.3e}; formula {onset_formula(slow, 0.05, p):.3e}")
show("Transition dipole", dipole, "e nm")
print(f"Absorption peak: {peak_photon:.3f} eV = {wavelength:.1f} nm")
show("Absorption full width at half maximum", fwhm, "eV", 3)
show("Peak cross section", peak_cross, "cm^2", 3)
show("Peak cross section from 200 fs pulse", cross_pulse, "cm^2", 3)
show("Bond density (rough)", density, "cm^-3")
show("Penetration depth at peak", depth, "nm", 3)
show("Photon fluence", fluence, "cm^-2")
show("Broken fraction at peak, unit yield", broken, "", 3)
print(f"Thermal width factor at {temperature:.0f} K: {thermal:.3f}")
print(f"Width factor, {disorder} eV rms site disorder: {disorder_factor:.3f}")
show("Width factor, rigid silicon, same frequency", rigid_factor, "", 3)
show("Mean shift, Morse ground well of depth 4 eV", morse_shift, "eV", 2)
print(f"Mean shift, dipole slope {dipole_slope:.0f} /nm: {dipole_shift:.3f} eV")
print(f"Stark shift, {charge_field:.0f} MV/cm, {dipole_change} e nm "
      f"dipole change: {stark:.3f} eV")
print(f"Local-field factor, refractive index {index}: {local_field:.3f}")
print(f"Cage wall at {cage} nm, echo time: {cage_time:.1f} fs")
show("Cage ripple left after site disorder", cage_wash, "", 2)
show("Radiative lifetime estimate", lifetime, "ns", 2)
print("PASS")
```

Output:

```
Reduced mass: 9.7674 u
Asymptote D: 4 eV
Repulsion A: 4 eV
Decay length b: 0.06 nm
Vibrational quantum: 0.09 eV
Rms bond spread: 0.004876 nm
Grid spacing: 0.0005 nm
Grid points: 1536
Time step: 0.04 fs
Absorber onset; outer edge at 0.4 nm + length: 0.4 nm
Absorber length: 0.288 nm
Mean energy from spectrum: 8.0357 eV
Mean energy from formula: 8.0357 eV
Splitting error ratio on halving step: 4
Largest square-trick discrepancy in C: 2.1e-15
Time for |C| to fall below 0.01: 6.16 fs
Reflection-principle error / peak: 0.0759
Strong absorber height: 0.6 eV
Strong-absorber spectrum error / peak: 9e-06
Strong-absorber onset |r| at 4 eV: 1.21e-07
Speed at 4 eV kinetic energy: 0.00889 nm/fs
Weak absorber height: 0.04 eV
Weak absorber |rho| predicted: 0.2691
Weak absorber |rho|^2: 0.0724
Weak ripple max, min seen: 1.7364, 0.5754
Weak ripple max, min predicted: 1.7365, 0.5759
Echo time seen, classical: 172.6, 173.5 fs
Ripple period from classical echo: 0.0238 eV
Error / peak, integral cut at 60 fs: 8.9e-06
Abrupt absorber height: 0.5 eV
Abrupt |rho| seen, grid formula, ideal step: 0.0337, 0.0338, 0.0312
Abrupt |rho|^2 seen: 0.00113
Abrupt ripple max, min seen: 1.0699, 0.9350
Onset |r|, power 2, 0.02 eV kinetic, 0.05 eV high: 4.030e-04; formula 4.031e-04
Onset |r|, power 3, 0.02 eV kinetic, 0.05 eV high: 2.139e-05; formula 2.172e-05
Transition dipole: 0.05 e nm
Absorption peak: 7.987 eV = 155.2 nm
Absorption full width at half maximum: 0.769 eV
Peak cross section: 2.34e-17 cm^2
Peak cross section from 200 fs pulse: 2.33e-17 cm^2
Bond density (rough): 5e+21 cm^-3
Penetration depth at peak: 85.3 nm
Photon fluence: 1e+16 cm^-2
Broken fraction at peak, unit yield: 0.209
Thermal width factor at 330 K: 1.043
Width factor, 0.2 eV rms site disorder: 1.174
Width factor, rigid silicon, same frequency: 0.807
Mean shift, Morse ground well of depth 4 eV: -0.037 eV
Mean shift, dipole slope 10 /nm: -0.032 eV
Stark shift, 5 MV/cm, 0.05 e nm dipole change: 0.025 eV
Local-field factor, refractive index 1.4: 1.245
Cage wall at 0.3 nm, echo time: 86.2 fs
Cage ripple left after site disorder: 1.5e-149
Radiative lifetime estimate: 2.1 ns
PASS
```
